# Unitarity Balances In- and Out-Rates Despite Skew Scattering: a numerical check

```python
# Result under test: for elastic scattering by a Hermitian potential the total
# out-rate of each state on an energy shell equals its total in-rate,
#   sum_k' W(k',k) = sum_k' W(k,k') = -(2/hbar) Im T(k,k) per scatterer,
# although skew scattering makes W(k',k) differ from W(k,k').
# Model: H = hv (sigma_x kx + sigma_y ky) + mass sigma_z + V(x,y), one Kramers
# block of a PbTe valley; V is a sum of Gaussian columns parallel to the axis.
# T: transition matrix, S: scattering matrix, W: rate; matrices are indexed
# [final direction, initial direction]. Units: eV, nm, ps.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, solve
from scipy.special import jv, yv

pi = np.pi
hbar = const.hbar / const.e * 1e12                       # eV ps
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
half_gap = 0.10            # eV, rough PbTe value (low temperature)
edge_mass = 0.025          # electron masses, rough transverse value
hv = np.sqrt(half_gap * hbar2_over_me / edge_mass)       # eV nm
energy = 0.15              # eV from midgap
width = 3.0                # nm, Gaussian width of each column
depths = np.array([-0.10, -0.05, -0.08])                 # eV
sites = np.array([[-5.0, 0.0], [1.0, -2.0], [4.0, 3.0]])  # nm
cluster_density = 1e9 * 1e-14                            # nm^-2


def scatter(E, mass, strengths, places, n_angle=32, cutoff=2.2):
    """Solve T = V + V G0 T in momentum space; return k, angles, T, V on shell."""
    k = np.sqrt(E**2 - mass**2) / hv
    x1, w1 = np.polynomial.legendre.leggauss(8)
    x2, w2 = np.polynomial.legendre.leggauss(14)
    span = cutoff - 2 * k
    q = np.concatenate([k * (1 + x1), 2 * k + span * (1 + x2) / 2])
    w = np.concatenate([k * w1, span / 2 * w2])
    g = w * q / (k**2 - q**2)
    # the pole is subtracted; its principal value and half residue are added back
    g_pole = 0.5 * np.log(k**2 / (cutoff**2 - k**2)) - g.sum() - 0.5j * pi
    angles = 2 * pi * np.arange(n_angle) / n_angle
    radii = np.append(q, k)
    weight = np.append(g, g_pole) / hv**2 * (2 * pi / n_angle) / (2 * pi)**2
    weight = np.repeat(weight, n_angle)
    qx = np.outer(radii, np.cos(angles)).ravel()
    qy = np.outer(radii, np.sin(angles)).ravel()
    n = qx.size
    dx, dy = qx[:, None] - qx[None, :], qy[:, None] - qy[None, :]
    V = np.zeros((n, n), complex)
    for strength, (X, Y) in zip(strengths, places):
        V += strength * np.exp(-1j * (dx * X + dy * Y))
    V *= 2 * pi * width**2 * np.exp(-(dx**2 + dy**2) * width**2 / 2)
    numerator = np.zeros((n, 2, 2), complex)             # E + H0(q)
    numerator[:, 0, 0] = E + mass
    numerator[:, 1, 1] = E - mass
    numerator[:, 0, 1] = hv * (qx - 1j * qy)
    numerator[:, 1, 0] = hv * (qx + 1j * qy)
    G = weight[:, None, None] * numerator
    A = -np.einsum('ij,jab->iajb', V, G).reshape(2 * n, 2 * n)
    A[np.diag_indices(2 * n)] += 1
    shell = slice(n - n_angle, n)
    u = numerator[shell, :, 0 if mass > 0 else 1]
    u = u / np.linalg.norm(u, axis=1)[:, None]
    rhs = np.einsum('ib,ba->iab', V[:, shell], u).reshape(2 * n, n_angle)
    full = solve(A, rhs).reshape(n, 2, n_angle)[shell]
    T = np.einsum('ia,iab->ib', u.conj(), full)
    return k, angles, T, V[shell, shell] * (u.conj() @ u.T)


def shell_factor(E):
    return E / (2 * pi * hv**2)


def rates(E, T):
    """Rate per radian, total out-rate and total in-rate (1/ps)."""
    W = cluster_density / hbar * shell_factor(E) * np.abs(T)**2
    step = 2 * pi / len(T)
    return W, W.sum(axis=0) * step, W.sum(axis=1) * step


def skewness(W):
    return np.abs(W - W.T).sum() / (W + W.T).sum()


# ---- main solution: unitarity, optical theorem, balance
k, angles, T, born = scatter(energy, half_gap, depths, sites)
n_dir = len(angles)
step = 2 * pi / n_dir
W, out_rate, in_rate = rates(energy, T)
mean_rate = out_rate.mean()
S = np.eye(n_dir) - 1j * shell_factor(energy) * step * T
unitarity_error = max(np.abs(S.conj().T @ S - np.eye(n_dir)).max(),
                      np.abs(S @ S.conj().T - np.eye(n_dir)).max())
optical = -2 * cluster_density / hbar * np.diag(T).imag
balance_error = np.abs(out_rate - in_rate).max() / mean_rate
anisotropy = (out_rate.max() - out_rate.min()) / mean_rate
assert unitarity_error < 1e-9
assert np.allclose(out_rate, optical, rtol=1e-8)
assert balance_error < 1e-9
assert skewness(W) > 0.01 and anisotropy > 0.01          # a case that could fail

# ---- convergence with the angular grid
_, _, T_coarse, _ = scatter(energy, half_gap, depths, sites, n_angle=24)
coarse_out = rates(energy, T_coarse)[1]
grid_error = np.abs(coarse_out[::6] / out_rate[::8] - 1).max()
assert grid_error < 1e-3

# ---- one circular column: S eigenvalues against the radial Dirac equation
_, ang1, T1, _ = scatter(energy, half_gap, [-0.10], [[0.0, 0.0]], n_angle=24)
S1 = np.eye(24) - 1j * shell_factor(energy) * (2 * pi / 24) * T1


def radial_phase(m):
    def potential(r):
        return -0.10 * np.exp(-r**2 / (2 * width**2))

    def slope(r, y):
        F, G = y
        e = energy - potential(r)
        return [m * F / r - (e + half_gap) * G / hv,
                -(m + 1) * G / r + (e - half_gap) * F / hv]
    r0, r1 = 0.01, 8 * width
    e0 = energy - potential(r0)
    if m >= 0:
        start = [1.0, (e0 - half_gap) * r0 / (hv * (2 * m + 2))]
    else:
        start = [(e0 + half_gap) * r0 / (hv * 2 * m), 1.0]
    F, G = solve_ivp(slope, (r0, r1), start, method='DOP853',
                     rtol=1e-10, atol=1e-12).y[:, -1]
    c, z = hv * k / (energy + half_gap), k * r1
    return np.arctan((c * F * jv(m + 1, z) - G * jv(m, z))
                     / (c * F * yv(m + 1, z) - G * yv(m, z)))


phases = {m: radial_phase(m) for m in range(-3, 3)}
phase_error = max(abs((S1[0] * np.exp(1j * m * ang1)).sum() - np.exp(2j * d))
                  for m, d in phases.items())
assert phase_error < 1e-4

# ---- leading skew part from on-shell potential elements, weak coupling
_, _, T_weak, V_weak = scatter(energy, half_gap, 0.002 * depths, sites, n_angle=24)
skew_exact = np.abs(T_weak)**2 - np.abs(T_weak.T)**2
skew_third = (2 * shell_factor(energy) * (2 * pi / 24)
              * (V_weak.T * (V_weak @ V_weak)).imag)
third_error = np.abs(skew_exact - skew_third).max() / np.abs(skew_exact).max()
third_sum = np.abs(skew_third.sum(axis=0)).max() / np.abs(skew_third).sum(axis=0).max()
assert np.allclose(np.abs(born), np.abs(born.T), atol=1e-10)
assert third_error < 0.02        # remainder is of next order in the coupling
assert third_sum < 1e-9

# ---- Kramers partner block: mass of opposite sign
_, _, T_partner, _ = scatter(energy, -half_gap, depths, sites)
W_partner = rates(energy, T_partner)[0]
reversed_partner = np.roll(W_partner, (n_dir // 2, n_dir // 2), axis=(0, 1))
kramers_error = np.abs(reversed_partner - W.T).max() / W.max()
assert kramers_error < 1e-8

# ---- the four-band Hamiltonian splits into two blocks at any axial momentum
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
ax, ay, az = (np.kron(sx, s) for s in (sx, sy, sz))
beta = np.kron(sz, np.eye(2))
axial = 0.05                                             # eV, hbar v_z k_z
mass_matrix = half_gap * beta + axial * az
mass_z = np.hypot(half_gap, axial)
block_label = -1j * ax @ ay @ mass_matrix / mass_z
H4 = 0.07 * ax + 0.04 * ay + mass_matrix
assert np.allclose(H4 @ block_label, block_label @ H4)
assert np.allclose(np.linalg.eigvalsh(block_label), [-1, -1, 1, 1])
_, vectors = np.linalg.eigh(block_label)
for block in (vectors[:, :2], vectors[:, 2:]):
    levels = np.linalg.eigvalsh(block.conj().T @ H4 @ block)
    expected = np.sqrt(0.07**2 + 0.04**2 + mass_z**2)
    assert np.allclose(levels, [-expected, expected])
W_z, out_z, in_z = rates(energy, scatter(energy, mass_z, depths, sites)[2])
assert np.allclose(out_z, in_z, rtol=1e-8)

# ---- control: one absorbing column, a non-Hermitian potential
lossy = depths.astype(complex)
lossy[0] -= 0.05j
_, out_l, in_l = rates(energy, scatter(energy, half_gap, lossy, sites, n_angle=24)[2])
lossy_mismatch = np.abs(out_l - in_l).max() / out_l.mean()
assert lossy_mismatch > 1e-4

# ---- relaxation on the shell: entropy grows without detailed balance
collision = W * step - np.diag(out_rate)
assert np.abs(collision @ np.ones(n_dir)).max() < 1e-9 * mean_rate
f_start = 0.5 + 0.4 * np.cos(angles)
propagator = expm(collision * 0.2 / mean_rate)
f, entropies = f_start.copy(), []
for _ in range(60):
    entropies.append(-np.mean(f * np.log(f) + (1 - f) * np.log(1 - f)))
    f = propagator @ f
assert np.all(np.diff(entropies) > -1e-12) and entropies[-1] > entropies[0]
f_late = expm(collision * 500 / mean_rate) @ f_start
assert np.allclose(f_late, f_start.mean(), atol=1e-6)

# ---- independent fermions in the full Fock space of three modes
lower = np.array([[0, 1], [0, 0]], complex)
one = np.eye(2)
modes = [np.kron(np.kron(lower, one), one), np.kron(np.kron(sz, lower), one),
         np.kron(np.kron(sz, sz), lower)]
h = 0.8 * np.array([[0, 1, 1j], [1, 0.3, 1], [-1j, 1, -0.4]])
many_h = sum(h[i, j] * modes[i].conj().T @ modes[j]
             for i in range(3) for j in range(3))
occupation = np.array([0.9, 0.2, 0.5])
rho = np.eye(8, dtype=complex)
for c, n in zip(modes, occupation):
    rho = rho @ (n * c.conj().T @ c + (1 - n) * c @ c.conj().T)
U = expm(-1j * many_h)
after = np.array([np.trace(U @ rho @ U.conj().T @ c.conj().T @ c).real
                  for c in modes])
P = np.abs(expm(-1j * h))**2
linear_law = P @ occupation
blocked_law = (occupation + (1 - occupation) * (P @ occupation)
               - occupation * (P.T @ (1 - occupation)))
blocking_error = np.abs(blocked_law - after).max()
assert np.allclose(after, linear_law, atol=1e-12)
assert blocking_error > 1e-3

# ---- sizes of neglected effects
temperature = 10.0                                       # K
kT = const.k * temperature / const.e
out_hot = rates(energy + kT, scatter(energy + kT, half_gap, depths, sites,
                                     n_angle=24)[2])[1]
speed = hv**2 * k / energy / hbar                        # nm/ps
free_path = speed / mean_rate
remote = hbar2_over_me * k**2 / (2 * 0.1)                # rough remote mass 0.1
phonon = 0.014                                           # eV, rough LO phonon, unscreened
valley_q = np.sqrt(8 / 3) * pi / 0.65                    # rough lattice constant
valley_log = -(valley_q * width)**2 / 2 / np.log(10)

final, initial = np.unravel_index(np.argmax(W - W.T), W.shape)
deg = np.degrees(angles)
print(f"half-gap {half_gap:.3f} eV; band-edge mass {edge_mass:.3f} m_e")
print(f"hbar*v {hv:.4f} eV nm; energy from midgap {energy:.3f} eV")
print(f"kinetic energy {1e3*(energy-half_gap):.1f} meV; k {k:.4f} 1/nm")
print(f"group velocity {speed:.1f} nm/ps; column width {width:.1f} nm")
for d, (X, Y) in zip(depths, sites):
    print(f"column depth {d:.3f} eV at x={X:.1f} nm, y={Y:.1f} nm")
print(f"cluster density {cluster_density*1e14:.1e} cm^-2")
print(f"largest rate difference: directions {deg[initial]:.2f} and {deg[final]:.2f} deg")
print(f"  W first to second {W[final, initial]:.5f} 1/(ps rad)")
print(f"  W second to first {W[initial, final]:.5f} 1/(ps rad)")
print(f"skewness sum|W-W^T|/sum(W+W^T) {skewness(W):.4f}")
for i in range(0, n_dir, 4):
    print(f"direction {deg[i]:5.1f} deg: out {out_rate[i]:.6f}, "
          f"in {in_rate[i]:.6f} 1/ps")
print(f"mean total rate {mean_rate:.5f} 1/ps; spread/mean {anisotropy:.4f}")
print(f"largest |out-in|/mean {balance_error:.1e}")
print(f"largest unitarity error {unitarity_error:.1e}")
print(f"grid change of out-rates, relative {grid_error:.1e}")
print(f"circular column, depth -0.100 eV: S error {phase_error:.1e}")
for m in (-2, -1, 0, 1, 2):
    print(f"  phase shift, upper-component m={m:2d}: {phases[m]:.5f} rad")
print(f"third-order skew formula, coupling x0.002: error {third_error:.1e}")
print(f"Kramers relation error {kramers_error:.1e}")
print(f"absorbing column (-0.05i eV on first): |out-in|/mean {lossy_mismatch:.4f}")
print(f"entropy per state: start {entropies[0]:.5f}, "
      f"after {59*0.2:.1f} mean times {entropies[-1]:.5f} k_B")
print("three-mode occupations before:", np.round(occupation, 4))
print("three-mode occupations after, Fock space:", np.round(after, 4))
print("three-mode occupations after, with blocking:", np.round(blocked_law, 4))
print(f"remote-band energy {1e3*remote:.1f} meV (rough mass 0.1 m_e), "
      f"{remote/(energy-half_gap):.2f} of kinetic")
print(f"axial term {axial:.3f} eV: mean rate {out_z.mean():.5f} 1/ps, "
      f"skewness {skewness(W_z):.4f}")
print(f"kT at {temperature:.0f} K {1e3*kT:.3f} meV; rate change for E+kT "
      f"{100*(out_hot.mean()/mean_rate-1):.2f} %")
print(f"unscreened LO phonon {1e3*phonon:.0f} meV (rough): occupation "
      f"{1/np.expm1(phonon/kT):.1e}")
print(f"intervalley/forward potential, smooth columns: 10^{valley_log:.0f}")
print(f"mean free path {free_path:.0f} nm; k*path {k*free_path:.0f}; "
      f"cluster spacing {cluster_density**-0.5:.0f} nm")
print("success")
```

Printed output:

```
half-gap 0.100 eV; band-edge mass 0.025 m_e
hbar*v 0.5521 eV nm; energy from midgap 0.150 eV
kinetic energy 50.0 meV; k 0.2025 1/nm
group velocity 625.2 nm/ps; column width 3.0 nm
column depth -0.100 eV at x=-5.0 nm, y=0.0 nm
column depth -0.050 eV at x=1.0 nm, y=-2.0 nm
column depth -0.080 eV at x=4.0 nm, y=3.0 nm
cluster density 1.0e+09 cm^-2
largest rate difference: directions 326.25 and 292.50 deg
  W first to second 0.09566 1/(ps rad)
  W second to first 0.08055 1/(ps rad)
skewness sum|W-W^T|/sum(W+W^T) 0.0450
direction   0.0 deg: out 0.357079, in 0.357079 1/ps
direction  45.0 deg: out 0.330961, in 0.330961 1/ps
direction  90.0 deg: out 0.240196, in 0.240196 1/ps
direction 135.0 deg: out 0.266531, in 0.266531 1/ps
direction 180.0 deg: out 0.355171, in 0.355171 1/ps
direction 225.0 deg: out 0.333467, in 0.333467 1/ps
direction 270.0 deg: out 0.246429, in 0.246429 1/ps
direction 315.0 deg: out 0.262067, in 0.262067 1/ps
mean total rate 0.29899 1/ps; spread/mean 0.4428
largest |out-in|/mean 9.3e-16
largest unitarity error 4.6e-16
grid change of out-rates, relative 1.2e-07
circular column, depth -0.100 eV: S error 5.5e-10
  phase shift, upper-component m=-2: 0.05220 rad
  phase shift, upper-component m=-1: 0.47127 rad
  phase shift, upper-component m= 0: 0.87426 rad
  phase shift, upper-component m= 1: 0.20175 rad
  phase shift, upper-component m= 2: 0.01522 rad
third-order skew formula, coupling x0.002: error 3.1e-03
Kramers relation error 3.9e-15
absorbing column (-0.05i eV on first): |out-in|/mean 0.2002
entropy per state: start 0.51629, after 11.8 mean times 0.69147 k_B
three-mode occupations before: [0.9 0.2 0.5]
three-mode occupations after, Fock space: [0.3755 0.4714 0.7531]
three-mode occupations after, with blocking: [0.5385 0.5197 0.5417]
remote-band energy 15.6 meV (rough mass 0.1 m_e), 0.31 of kinetic
axial term 0.050 eV: mean rate 0.30109 1/ps, skewness 0.0500
kT at 10 K 0.862 meV; rate change for E+kT -0.17 %
unscreened LO phonon 14 meV (rough): occupation 8.8e-08
intervalley/forward potential, smooth columns: 10^-122
mean free path 2091 nm; k*path 423; cluster spacing 316 nm
success
```
